# Magnetophonon resonance in GaAs: peak fields and the effective mass: a numerical check

```python
"""Magnetophonon resonance in bulk GaAs and recovery of the effective mass.

Result under test: LO-phonon scattering of Landau-quantized electrons is
resonant at B_N = m L / (hbar e N), and with equal relative noise on the peak
fields the best linear estimate of the mass is m = (hbar e / L) mean(N B_N).
Symbols: m mass, L LO-phonon energy, N number of cyclotron quanta, w cyclotron
energy, kT thermal energy, gap band gap, lam = L/gap, gamma Gaussian standard
deviation of the transition energy. Energies are in meV, fields in tesla.
Material parameters are round model values in the regime of GaAs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import fftconvolve
from scipy.special import kve
from scipy.stats import chi2, t as student

hbar, e, me, h = sc.hbar, sc.e, sc.m_e, sc.h
mass_ratio, L, gap, temperature = 0.067, 36.0, 1500.0, 150.0
gamma, noise = 1.0, 0.01
density, mobility = 1e21, 3.0          # m^-3 and m^2/Vs
eps_inf, eps_static = 10.9, 12.9
m = mass_ratio * me
kT = sc.k * temperature / e * 1e3
lam = L / gap


def cyclotron(B):
    return 1e3 * hbar * B / m


def resonance_field(N):
    return m * L * 1e-3 / (hbar * N)


def mass_from_product(product):
    """Mass in free-electron masses from N times B_N."""
    return hbar * product / (L * 1e-3) / me


# Landau levels by finite differences at each predicted resonance field
for N in range(1, 7):
    B = resonance_field(N)
    length = np.sqrt(hbar / (e * B))
    x = np.linspace(-10 * length, 10 * length, 1201)
    kinetic = hbar**2 / (2 * m * (x[1] - x[0])**2) / e * 1e3
    potential = (e * B * x)**2 / (2 * m) / e * 1e3
    levels = eigh_tridiagonal(2 * kinetic + potential,
                              -kinetic * np.ones(len(x) - 1),
                              select='i', select_range=(0, N))[0]
    assert abs((levels[N] - levels[0]) / L - 1) < 5e-4


# Thermal overlap of two one-dimensional densities of states
def overlap(delta):
    z = np.abs(delta) / (2 * kT)
    return kve(0, z) * np.exp(np.where(delta < 0, -2 * z, 0.0))


for delta in (-12.0, -0.5, 0.5, 12.0):
    start = max(0.0, -delta)
    direct = quad(lambda s: 2 * np.exp(-(start + s * s) / kT)
                  / np.sqrt(s * s + abs(delta)), 0, np.inf, limit=200)[0]
    assert abs(direct / overlap(delta) - 1) < 1e-6


# Broadened scattering rate; midpoints avoid the logarithmic singularity
def broadened_overlap(step):
    count = int(round(700 / step))
    delta = -250 + step * (np.arange(count) + 0.5)
    half = int(round(8 * gamma / step))
    u = step * np.arange(-half, half + 1)
    weight = np.exp(-u**2 / (2 * gamma**2))
    weight /= weight.sum()
    return CubicSpline(delta, fftconvolve(overlap(delta), weight, mode='same'))


def rate(w, kernel):
    M = np.arange(np.ceil((L - 440) / w), np.floor((L + 240) / w) + 1)
    weight = np.exp(-np.maximum(-M, 0) * w / kT)
    return w / (2 * np.sqrt(np.pi * kT)) * np.sum(weight * kernel(L - M * w))


fine, coarse = broadened_overlap(0.01), broadened_overlap(0.02)
zero_field = 2 / np.sqrt(np.pi) * kT**-1.5 * quad(
    lambda E: np.sqrt(E * (E + L)) * np.exp(-E / kT), 0, 40 * kT, limit=200)[0]
low_field_ratio = rate(1.0, fine) / zero_field
assert abs(low_field_ratio - 1) < 1e-3


def peak_shift(N, kernel, power=0):
    """Relative shift of the maximum of B**power times the rate."""
    B0 = resonance_field(N)
    found = minimize_scalar(
        lambda r: -r**power * rate(cyclotron(r * B0), kernel),
        bounds=(0.95, 1.05), method='bounded', options={'xatol': 1e-7})
    assert found.success and abs(found.x - 1) < 0.045
    return found.x - 1


orders = np.arange(2, 7)
shifts = np.array([peak_shift(N, fine) for N in orders])
grid_change = max(abs(peak_shift(N, coarse) - s) for N, s in zip(orders, shifts))
assert np.max(np.abs(shifts)) < noise
assert grid_change < 2e-4
background_shift = peak_shift(4, fine, power=1)

# Noisy synthetic peaks and their inversion
rng = np.random.default_rng(7)
K = len(orders)
true_fields = resonance_field(orders)
factors = 1 + noise * rng.standard_normal(K)
peaks = true_fields * factors
products = orders * peaks
mass_found = mass_from_product(products.mean())
error_known = mass_found * noise / np.sqrt(K)
error_scatter = mass_from_product(products.std(ddof=1)) / np.sqrt(K)
t_factor = student.ppf(0.975, K - 1)
assert abs(mass_found - mass_ratio) < 4 * error_known
inverse_fit_mass = mass_from_product(np.sum(orders**2) / np.sum(orders / peaks))

# Monte Carlo errors of the mean of products and of the 1/B line fit
trials = true_fields * (1 + noise * rng.standard_normal((40000, K)))
mc_mean = mass_from_product((trials * orders).mean(axis=1))
mc_line = mass_from_product(np.sum(orders**2) / (orders / trials).sum(axis=1))
rel_mean = noise / np.sqrt(K)
rel_line = noise * np.sqrt(np.sum(orders**4)) / np.sum(orders**2)
mc_rel_mean, mc_rel_line = mc_mean.std() / mass_ratio, mc_line.std() / mass_ratio
assert abs(mc_rel_mean / rel_mean - 1) < 0.02
assert abs(mc_rel_line / rel_line - 1) < 0.02
assert abs(mc_mean.mean() / mass_ratio - 1) < 2e-4

# Wrong peak labels
label_results = []
for offset in (-1, 0, 1):
    trial = (orders + offset) * peaks
    score = np.sum(((trial - trial.mean()) / (noise * trial.mean()))**2)
    label_results.append((offset, mass_from_product(trial.mean()), score))
chi_limit = chi2.ppf(0.999, K - 1)
assert label_results[1][2] < chi_limit
assert label_results[0][2] > chi_limit and label_results[2][2] > chi_limit


# Nonparabolic levels from an s-p Hamiltonian in an oscillator basis
def conduction_levels(w, size=40):
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    c = np.sqrt(gap * w) / 2
    px, py = c * (a + a.T), -1j * c * (a - a.T)
    zero, lower = np.zeros((size, size)), -gap * np.eye(size)
    H = np.block([[zero, px, py], [px, lower, zero], [py, zero, lower]])
    values = np.linalg.eigvalsh(H)
    return values[values > 1e-6]


def nonparabolic_quantum(N, n=0):
    """Band-edge cyclotron energy at which levels n and n+N differ by L."""
    def mismatch(w):
        E = conduction_levels(w)
        return E[n + N] - E[n] - L
    return brentq(mismatch, L / N, 1.3 * L / N, xtol=1e-9)


quanta = np.array([nonparabolic_quantum(N) for N in orders])
ratio_numeric = orders * quanta / L
ratio_formula = lam + (lam + np.sqrt(orders**2 + (2 * orders + 1) * lam**2)) / orders
assert np.max(np.abs(ratio_numeric / ratio_formula - 1)) < 1e-7
for N, first in zip((2, 6), (quanta[0], quanta[-1])):
    extra = N * (nonparabolic_quantum(N, 1) - first) / L
    assert abs(extra / (2 * lam / N) - 1) < 0.15
curved_peaks = quanta * 1e-3 * m / hbar * factors
apparent = mass_from_product(orders * curved_peaks)
mass_biased = apparent.mean()
mass_corrected = (apparent / ratio_formula).mean()
assert abs(mass_corrected - mass_ratio) < 4 * error_known
assert mass_biased - mass_corrected > 3 * error_known
mean_level = 1 / np.expm1(L / orders / kT)
thermal_extra = 2 * lam * mean_level / orders

# Polaron mass correction
kappa = 0.4
self_energy = dblquad(lambda q, mu: 1 / (1 + q * q - 2 * kappa * q * mu),
                      -1, 1, 0, np.inf)[0] / np.pi
assert abs(self_energy - np.arcsin(kappa) / kappa) < 1e-6
small = 0.02
curvature = (np.arcsin(small) / small - 1) / small**2
assert abs(curvature - 1 / 6) < 1e-3
L_joule = L * 1e-3 * e
alpha = (e**2 / (4 * np.pi * sc.epsilon_0 * hbar) * np.sqrt(m / (2 * L_joule))
         * (1 / eps_inf - 1 / eps_static))
polaron_change = 1 / (1 - alpha / 6) - 1


# Degeneracy, plasmon coupling, scattering and phonon occupation
def effective_density(B):
    line = np.sqrt(2 * np.pi * m * sc.k * temperature) / h
    return 2 * e * B / h * line / -np.expm1(-cyclotron(B) / kT)


bulk_density = 2 * (2 * np.pi * m * sc.k * temperature / h**2)**1.5
assert abs(effective_density(1e-3) / bulk_density - 1) < 1e-3
occupation = density / effective_density(true_fields[0])
plasmon = hbar * np.sqrt(density * e**2 / (sc.epsilon_0 * eps_inf * m)) / e * 1e3
phonons = 1 / np.expm1(L / kT)
collision_width = hbar / (m * mobility) * 1e3
energy_error = 0.3

print(f"input mass {mass_ratio:.3f} m_e; LO energy {L:.1f} meV")
print(f"band gap {gap/1e3:.2f} eV; temperature {temperature:.0f} K")
print(f"density {density*1e-6:.1e} cm^-3; mobility {mobility*1e4:.0f} cm2/Vs")
print(f"permittivities: high-frequency {eps_inf}, static {eps_static}")
print(f"broadening (std) {gamma:.1f} meV; peak noise {100*noise:.1f} %")
print(f"kT {kT:.2f} meV; LO phonon occupation {phonons:.4f}")
print(f"cyclotron energy per tesla {cyclotron(1.0):.4f} meV/T")
for N in range(1, 7):
    print(f"N={N}: B_N {resonance_field(N):.3f} T, quantum {L/N:.2f} meV")
for N, B, P in zip(orders, peaks, products):
    print(f"noisy peak N={N}: B {B:.3f} T, N*B {P:.3f} T")
print(f"mean N*B {products.mean():.3f} T")
print(f"recovered mass {mass_found:.5f} m_e = {mass_found*me:.4e} kg")
print(f"standard error, known noise {error_known:.5f} m_e")
print(f"standard error, from scatter {error_scatter:.5f} m_e")
print(f"95 % Student factor {t_factor:.3f}, half-width {t_factor*error_scatter:.5f} m_e")
print(f"mass from 1/B line fit {inverse_fit_mass:.5f} m_e")
print(f"mean: rel. error {100*rel_mean:.3f} %, Monte Carlo {100*mc_rel_mean:.3f} %")
print(f"line: rel. error {100*rel_line:.3f} %, Monte Carlo {100*mc_rel_line:.3f} %")
for offset, value, score in label_results:
    print(f"label offset {offset:+d}: mass {value:.5f} m_e, chi2 {score:.2f}")
print(f"chi2 limit, 99.9 %, {K-1} degrees of freedom: {chi_limit:.2f}")
for N, r, extra in zip(orders, ratio_formula, thermal_extra):
    print(f"N={N}: nonparabolic ratio {r:.4f}, thermal extra {100*extra:.2f} %")
print(f"nonparabolic data: apparent mass {mass_biased:.5f} m_e")
print(f"nonparabolic data: corrected mass {mass_corrected:.5f} m_e")
for N, s in zip(orders, shifts):
    print(f"N={N}: broadening shift of peak {100*s:+.3f} %")
print(f"largest change on halving grid {100*grid_change:.5f} %")
print(f"N=4 shift with unremoved factor B {100*background_shift:+.2f} %")
print(f"low-field rate / zero-field rate {low_field_ratio:.5f} (1 meV quantum)")
print(f"polaron alpha {alpha:.4f}; mass change {100*polaron_change:.2f} %")
print(f"LO energy error {energy_error} meV: mass error {100*energy_error/L:.2f} %")
print(f"lowest-state occupation at B_2 {occupation:.5f}")
print(f"plasmon {plasmon:.2f} meV; LO shift below {50*(plasmon/L)**2:.3f} %")
print(f"mobility*B at B_6 {mobility*true_fields[-1]:.1f}; hbar/tau {collision_width:.3f} meV")
print("no test failed")
```

It prints:

```
input mass 0.067 m_e; LO energy 36.0 meV
band gap 1.50 eV; temperature 150 K
density 1.0e+15 cm^-3; mobility 30000 cm2/Vs
permittivities: high-frequency 10.9, static 12.9
broadening (std) 1.0 meV; peak noise 1.0 %
kT 12.93 meV; LO phonon occupation 0.0658
cyclotron energy per tesla 1.7279 meV/T
N=1: B_N 20.835 T, quantum 36.00 meV
N=2: B_N 10.417 T, quantum 18.00 meV
N=3: B_N 6.945 T, quantum 12.00 meV
N=4: B_N 5.209 T, quantum 9.00 meV
N=5: B_N 4.167 T, quantum 7.20 meV
N=6: B_N 3.472 T, quantum 6.00 meV
noisy peak N=2: B 10.418 T, N*B 20.835 T
noisy peak N=3: B 6.966 T, N*B 20.897 T
noisy peak N=4: B 5.194 T, N*B 20.778 T
noisy peak N=5: B 4.130 T, N*B 20.649 T
noisy peak N=6: B 3.457 T, N*B 20.740 T
mean N*B 20.780 T
recovered mass 0.06682 m_e = 6.0872e-32 kg
standard error, known noise 0.00030 m_e
standard error, from scatter 0.00014 m_e
95 % Student factor 2.776, half-width 0.00038 m_e
mass from 1/B line fit 0.06670 m_e
mean: rel. error 0.447 %, Monte Carlo 0.447 %
line: rel. error 0.530 %, Monte Carlo 0.529 %
label offset -1: mass 0.04742 m_e, chi2 1364.93
label offset +0: mass 0.06682 m_e, chi2 0.82
label offset +1: mass 0.08622 m_e, chi2 452.07
chi2 limit, 99.9 %, 4 degrees of freedom: 18.47
N=2: nonparabolic ratio 1.0364, thermal extra 0.79 %
N=3: nonparabolic ratio 1.0322, thermal extra 1.05 %
N=4: nonparabolic ratio 1.0302, thermal extra 1.19 %
N=5: nonparabolic ratio 1.0289, thermal extra 1.29 %
N=6: nonparabolic ratio 1.0281, thermal extra 1.35 %
nonparabolic data: apparent mass 0.06891 m_e
nonparabolic data: corrected mass 0.06682 m_e
N=2: broadening shift of peak +0.040 %
N=3: broadening shift of peak +0.048 %
N=4: broadening shift of peak +0.054 %
N=5: broadening shift of peak +0.058 %
N=6: broadening shift of peak +0.062 %
largest change on halving grid 0.00010 %
N=4 shift with unremoved factor B +1.00 %
low-field rate / zero-field rate 0.99995 (1 meV quantum)
polaron alpha 0.0716; mass change 1.21 %
LO energy error 0.3 meV: mass error 0.83 %
lowest-state occupation at B_2 0.00351
plasmon 1.37 meV; LO shift below 0.073 %
mobility*B at B_6 10.4; hbar/tau 0.576 meV
no test failed
```
